\section*{Question}

Take the crudest domain wall I can think of. The unit magnetization $\mathbf m$ starts along $+z$, turns at a constant rate through an angle $\pi$ over a length $b$ along $x$, and ends along $-z$. With exchange stiffness $A$ (J/m) and easy-axis anisotropy $K$ (J/m$^3$), the angle is $\theta=\pi x/b$. Exchange costs $A(\pi/b)^2 b=\pi^2A/b$ per unit wall area, and anisotropy costs $Kb/2$, because $\sin^2\theta$ averages to $1/2$. The sum is least at $b=\pi\sqrt{2A/K}$, where it equals $\pi\sqrt2\,\sqrt{AK}$.

My exercise asks for the true Bloch wall, with width parameter $\sqrt{A/K}$ and energy $4\sqrt{AK}$, and then for the threshold $D_c=4\sqrt{AK}/\pi$ when the interfacial Dzyaloshinskii--Moriya (DM) term $D(m_zm_x'-m_xm_z')$ is added. My ramp has the right scaling and the wrong number. Worse, a Bloch wall has $m_x=0$ everywhere, so the DM term vanishes and I find no threshold at all. What am I missing, and what happens at $D_c$?

\section*{Answer}

Both of your results are right. The ramp is a trial function, so its energy lies above the minimum, and $\pi\sqrt2>4$ since $2\pi^2>16$. The interfacial DM energy of a Bloch wall is indeed zero: the threshold belongs to a N\'eel wall. The same ramp shows its origin. Let it turn in the $xz$ plane, $m_x=\pm\sin\theta$, $m_z=\cos\theta$. Then $m_zm_x'-m_xm_z'=\pm(\cos^2\theta+\sin^2\theta)\theta'=\pm\theta'$, which integrates to $\pm\pi$ whatever $b$ is. One sense of rotation gains $\pi|D|$, and the wall costs nothing once $\pi|D|$ reaches its ordinary energy.

\subsection*{Model}

Units are SI, $\mathbf m$ depends on $x$ only, a prime is $d/dx$, the sample is infinite and no field is applied. The energy per unit wall area is
\begin{equation}
\sigma=\int\!\big[A|\mathbf m'|^2+K(1-m_z^2)+K_dm_x^2+D(m_zm_x'-m_xm_z')\big]dx ,
\label{eq:energy}
\end{equation}
with $D$ in J/m$^2$. Dipolar fields decide $K$ and $K_d$. Write $K_0=\mu_0M_s^2/2$ and let $K_u$ be the intrinsic anisotropy.

In a bulk crystal $\nabla\cdot\mathbf B=0$ makes $B_x$ constant, and it is zero in the domains, so $H_x=-M_sm_x$. Also $\nabla\times\mathbf H=0$ makes $H_y$ and $H_z$ constant, and zero if the outer surfaces carry no charge. The field energy $\mu_0H^2/2$ is $K_0m_x^2$. Hence $K=K_u$, $K_d=K_0$, and $D=0$ because there is no interface.

In a film of thickness $t$ with normal $z$, thin compared with the wall, the same argument applied across the film gives $H_z=-M_sm_z$ and the energy $K_0m_z^2=K_0-K_0(1-m_z^2)$. Hence $K=K_u-K_0$, assumed positive, and $K_d=0$. In the film it is this $K$, not $K_u$, that enters the wall width, the wall energy and the threshold. The corrections to this local treatment are computed further down.

Put $\mathbf m=(\sin\theta\cos\varphi,\sin\theta\sin\varphi,\cos\theta)$ with $\theta(-\infty)=0$, $\theta(+\infty)=\pi$. Bloch means $\varphi=\pm\pi/2$, N\'eel means $\varphi=0$ or $\pi$. Since $\mathbf m'=\theta'\mathbf e_\theta+\sin\theta\,\varphi'\mathbf e_\varphi$ with orthonormal $\mathbf e_\theta,\mathbf e_\varphi$, we have $|\mathbf m'|^2=\theta'^2+\sin^2\theta\,\varphi'^2$. With $m_x'=\cos\theta\cos\varphi\,\theta'-\sin\theta\sin\varphi\,\varphi'$ and $m_z'=-\sin\theta\,\theta'$, the terms $\cos^2\theta\cos\varphi\,\theta'$ and $\sin^2\theta\cos\varphi\,\theta'$ add, and the integrand becomes
\begin{align}
w={}&A(\theta'^2+\sin^2\theta\,\varphi'^2)+(K+K_d\cos^2\varphi)\sin^2\theta\nonumber\\
&+D(\cos\varphi\,\theta'-\sin\theta\cos\theta\sin\varphi\,\varphi').
\label{eq:w}
\end{align}

\subsection*{The Bloch wall}

Set $D=0$ and $\Delta=\sqrt{A/K}$, so that $A/\Delta^2=K$ and $A/\Delta=\sqrt{AK}$. Completing the square,
\begin{equation}
A\theta'^2+K\sin^2\theta=A\Big(\theta'-\frac{\sin\theta}{\Delta}\Big)^2+2\sqrt{AK}\,\sin\theta\,\theta' .
\end{equation}
The last term integrates to $2\sqrt{AK}\,[-\cos\theta]_0^\pi=4\sqrt{AK}$ for every profile. All that remains of $w$, namely the square, $A\sin^2\theta\,\varphi'^2$ and $K_dm_x^2$, is non-negative. Therefore
\begin{equation}
\sigma\ge\sigma_0=4\sqrt{AK},
\end{equation}
with equality only if $\theta'=\sin\theta/\Delta$, $\varphi'=0$ and $K_d\cos^2\varphi=0$. In bulk the last condition selects the Bloch wall, for which $\nabla\cdot\mathbf M=M_sm_x'=0$.

Separate variables. Because $d\ln\tan(\theta/2)=d\theta/\sin\theta$, the equation gives $\tan(\theta/2)=u\equiv e^{x/\Delta}$, with the free constant used to centre the wall at $x=0$. The half-angle formulas $\sin\theta=2u/(1+u^2)$ and $\cos\theta=(1-u^2)/(1+u^2)$ then give
\begin{equation}
\theta=2\arctan e^{x/\Delta},\qquad \sin\theta=\operatorname{sech}\frac x\Delta,\qquad m_z=-\tanh\frac x\Delta .
\label{eq:profile}
\end{equation}
Here $A\theta'^2=K\sin^2\theta$ at every point, and $\int\operatorname{sech}^2(x/\Delta)\,dx=2\Delta$, so exchange and anisotropy each give $2K\Delta=2\sqrt{AK}$. The ramp fails because it turns at full rate near the easy axis, where the true wall slows down exponentially. The slope at the centre is $1/\Delta$, and its tangent covers the angle $\pi$ in the length $\pi\Delta$ (the Lilley width), which should not be confused with $\Delta$.

\subsection*{Which walls are solutions when $D\neq0$}

One must vary (\ref{eq:w}) first and set $\varphi'=0$ afterwards, or the $\varphi$ equation loses a DM term. For $\theta$, at $\varphi'=0$, $\partial w/\partial\theta=(K+K_d\cos^2\varphi)\sin2\theta$ and $(\partial w/\partial\theta')'=(2A\theta'+D\cos\varphi)'=2A\theta''$. For $\varphi$,
\begin{align}
\frac{\partial w}{\partial\varphi}&=-2K_d\sin\varphi\cos\varphi\sin^2\theta-D\sin\varphi\,\theta',\\
\Big(\frac{\partial w}{\partial\varphi'}\Big)'&=\big(-\tfrac12D\sin2\theta\sin\varphi\big)'=-D\cos2\theta\sin\varphi\,\theta' .
\end{align}
Subtracting and using $1-\cos2\theta=2\sin^2\theta$,
\begin{equation}
2A\theta''=(K+K_d\cos^2\varphi)\sin2\theta,\qquad
\sin^2\theta\,\sin\varphi\,(D\theta'+K_d\cos\varphi)=0 .
\end{equation}
The first equation has no $D$: it is the Bloch equation with $K\to K+K_d\cos^2\varphi$. A bulk N\'eel wall thus costs $4\sqrt{A(K_u+K_0)}$. In the film the profile is (\ref{eq:profile}) for any constant $\varphi$, and
\begin{equation}
\sigma(\varphi)=\sigma_0+D\cos\varphi\int\theta'dx=\sigma_0+\pi D\cos\varphi .
\end{equation}
In the second equation $\theta'$ varies with $x$, so for $D\ne0$ the bracket cannot vanish everywhere and $\sin\varphi=0$. The Bloch wall has no DM energy, but it feels a DM torque and is no longer a solution. The favoured N\'eel wall has $D\cos\varphi<0$ and $\sigma=\sigma_0-\pi|D|$; for $D>0$ the up-to-down wall has $\varphi=\pi$. A bulk DM term $D\,\mathbf m\cdot(\nabla\times\mathbf m)=D(m_zm_y'-m_ym_z')$ would give $\pi D\sin\varphi$ instead and would favour a Bloch wall.

\subsection*{Stability}

Use angles adapted to the $xz$ plane, $\mathbf m=(\cos\beta\sin\psi,\sin\beta,\cos\beta\cos\psi)$. These are spherical angles about $y$, so $|\mathbf m'|^2=\beta'^2+\cos^2\beta\,\psi'^2$. Further, $1-m_z^2=\sin^2\beta+\cos^2\beta\sin^2\psi$, and in $m_zm_x'-m_xm_z'$ the $\beta'$ terms cancel, leaving $\cos^2\beta\,\psi'$. So
\begin{equation}
w=A\beta'^2+K\sin^2\beta+\cos^2\beta\,(A\psi'^2+K\sin^2\psi+D\psi').
\end{equation}
The N\'eel walls are $\beta=0$, $\psi=\pm\theta$, and both obey $\psi'=\sin\psi/\Delta$. Since $w$ is even in $\beta$, tilts do not mix with in-plane changes at second order. With $\sin^2\beta\approx\beta^2$, $\cos^2\beta\approx1-\beta^2$ and $A\psi'^2=K\sin^2\psi$, the coefficient of $\beta^2$ is $K-2K\sin^2\psi-D\psi'=K\cos2\psi-D\psi'$. Expanding the square and the derivative, with $(\cos\psi)'=-\sin^2\psi/\Delta$, verifies
\begin{equation}
A\beta'^2+K\cos2\psi\,\beta^2=A\Big(\beta'-\frac{\cos\psi}{\Delta}\beta\Big)^2+\Big(\frac{A\cos\psi}{\Delta}\beta^2\Big)' :
\end{equation}
the $\beta\beta'$ terms cancel and $K\cos^2\psi-K\sin^2\psi$ remains. For localized $\beta$ the tilt energy is the integral of the square plus $\int(-D\psi')\beta^2dx$. The favoured wall has $D\psi'<0$ everywhere, so every tilt costs energy. The square vanishes for $\beta\propto\operatorname{sech}(x/\Delta)$, which is a rigid change of $\varphi$. Using $dx=\Delta\,d\theta/\sin\theta$, $\int\operatorname{sech}^3(x/\Delta)\,dx=\Delta\int_0^\pi\sin^2\theta\,d\theta=\pi\Delta/2$, so this trial tilt has energy per unit $\int\beta^2dx$ equal to $\pm(|D|/\Delta)(\pi\Delta/2)/(2\Delta)=\pm\pi|D|/(4\Delta)$. It is negative for the opposite chirality, which is unstable. In the plane, $\psi\to\psi+\eta$ gives $A\eta'^2+K\cos2\psi\,\eta^2$ at second order, and $D\eta'$ integrates to zero. This is the same square, and its zero mode $\eta\propto\psi'$ is a translation.

\subsection*{The threshold and the state above it}

Consider planar textures ($\beta=0$) on a length $L$ over which $\psi$ changes by $n\pi$, either between ends along $\pm z$ or as one period. For any constant $C\ge0$,
\begin{align}
A\psi'^2+K\sin^2\psi={}&\Big(\sqrt A\,|\psi'|-\sqrt{K\sin^2\psi+C}\Big)^2\nonumber\\
&+2\sqrt{A(K\sin^2\psi+C)}\;|\psi'|-C .
\end{align}
The angle must sweep at least the range $|n|\pi$, the square root has period $\pi$ in $\psi$, and the DM energy is $n\pi D\ge-|n|\pi|D|$. Hence the energy per area $E$ obeys
\begin{equation}
E\ge|n|\,\big[W(C)-\pi|D|\big]-CL,\qquad W(C)=\int_0^\pi2\sqrt{A(K\sin^2\psi+C)}\,d\psi .
\label{eq:bound}
\end{equation}
Take $C=0$, where $W=\sigma_0$. If $\pi|D|\le\sigma_0$, then $E\ge0$ for every such planar texture, and the uniform state, with $E=0$, is lowest. If $\pi|D|>\sigma_0$, a single wall already has negative energy. The boundary is
\begin{equation}
D_c=\frac{4\sqrt{AK}}{\pi}.
\end{equation}
Above it, $W(C)$ rises continuously from $\sigma_0$ without limit, so exactly one $C>0$ has $W(C)=\pi|D|$. For that $C$, (\ref{eq:bound}) reads $E/L\ge-C$ for all $n$, with equality when $A\psi'^2=K\sin^2\psi+C$ and $\psi$ turns steadily in the favoured sense. That is a cycloid with mean energy density $-C$. Put $C=K(1/k^2-1)$ with $0<k<1$, so that $K\sin^2\psi+C=(K/k^2)(1-k^2\cos^2\psi)$. With the complete elliptic integrals $\mathsf K(k),\mathsf E(k)=\int_0^{\pi/2}(1-k^2\cos^2\psi)^{\mp1/2}d\psi$, each range $0$ to $\pi$ gives a factor 2, so $W=\sigma_0\mathsf E/k$, and the half period $\ell=\int d\psi/|\psi'|$ follows:
\begin{equation}
\frac{\mathsf E(k)}{k}=\frac{|D|}{D_c},\qquad \ell=2k\,\mathsf K(k)\,\Delta .
\end{equation}
As $|D|\to D_c$, $k\to1$ (since $\mathsf E(1)=1$), $\mathsf K$ diverges and the cycloid opens into isolated walls. For $|D|\gg D_c$, $k\to0$ and $\mathsf E,\mathsf K\to\pi/2$, so $k\to\pi D_c/(2|D|)=2\sqrt{AK}/|D|$ and $2\ell\to2\pi k\Delta=4\pi A/|D|$. This is the period found by minimizing $A\psi'^2-|D\psi'|$ at $K=0$, where $|\psi'|=|D|/(2A)$.

The bound covers planar textures. Non-planar ones are covered only by the stability result for the wall and by the numerical check below. Sample edges, where DM coupling cants $\mathbf m$, and two-dimensional textures such as skyrmions are outside the argument. Also, $D_c$ compares energies: the uniform state can survive above it as a metastable state until a wall is nucleated.

\subsection*{What the local dipolar treatment leaves out}

Let $\mathbf m$ be uniform across the thickness. The magnetic charge $\rho=-\nabla\cdot\mathbf M$ has a potential with $\nabla^2U=-\rho$ and energy $\frac{\mu_0}{2}\int\rho\,U$. Nothing depends on $y$. In Fourier space along $x$, $\hat g(q)=\int g\,e^{-iqx}dx$, the Green function obeys $(\partial_z^2-q^2)G=-\delta(z)$, so $G=e^{-|q||z|}/(2|q|)$. The volume charge is even in $z$ and the surface charge is odd, so the two do not interact.

For $t\ll\Delta$ the volume charge of a N\'eel wall acts as a sheet of density $-M_stm_x'$ at $z=0$. Dividing the energy per length along $y$ by $t$,
\begin{equation}
\sigma_d=\frac{\mu_0}{2t}\int\frac{dq}{2\pi}\,\frac{M_s^2t^2q^2|\hat m_x|^2}{2|q|}=\frac{\mu_0M_s^2t}{4}\int\frac{dq}{2\pi}|q||\hat m_x|^2 .
\end{equation}
For $I=\int e^{-iav}\operatorname{sech}v\,dv$, close a rectangle along $v+i\pi$, where the integrand is multiplied by $-e^{\pi a}$. The pole at $i\pi/2$ has residue $e^{\pi a/2}/i$, so $I(1+e^{\pi a})=2\pi e^{\pi a/2}$ and $I=\pi\operatorname{sech}(\pi a/2)$. Thus $|\hat m_x|=\pi\Delta\operatorname{sech}(\pi q\Delta/2)$. With $v=\pi q\Delta/2$ and $\int_0^\infty v\operatorname{sech}^2v\,dv=[v\tanh v-\ln\cosh v]_0^\infty=\ln2$,
\begin{equation}
\sigma_d=\frac{\mu_0M_s^2t}{4}\cdot\frac{2}{2\pi}\,\pi^2\Delta^2\Big(\frac{2}{\pi\Delta}\Big)^2\ln2=s\ln2,\qquad s=\frac{\mu_0M_s^2t}{\pi}.
\end{equation}
If $\varphi$ is held rigid, which is now an approximation, $\sigma=\sigma_0+\sigma_d\cos^2\varphi+\pi D\cos\varphi$ is least at $\cos\varphi=-\pi D/(2\sigma_d)$. The wall is Bloch at $D=0$ and fully N\'eel for $|D|\ge2\sigma_d/\pi$. This threshold is distinct from $D_c$. With $s=2K_0t/\pi$ and $\sigma_0=4K\Delta$ their ratio is $2\sigma_d/\sigma_0=(\ln2/\pi)(K_0/K)(t/\Delta)$, which is small when $K_0t\ll K\Delta$ but not as $K\to0$.

The surface charges are $\pm M_sm_z$ at $z=\pm t/2$. Two self terms $1/(2|q|)$ and two cross terms $-e^{-|q|t}/(2|q|)$ give, after division by $t$,
\begin{equation}
K_0\int\frac{dq}{2\pi}f(q)|\hat m_z|^2,\qquad f=\frac{1-e^{-|q|t}}{|q|t}\approx1-\frac{|q|t}{2}.
\end{equation}
By Parseval's theorem the 1 is the local term $K_0m_z^2$ used above. For stripes of width $\ell\gg\Delta$, $m_z\approx\sum_{n\,\mathrm{odd}}(4/n\pi)\sin(n\pi x/\ell)$, each harmonic has mean square $8/(n\pi)^2$, and the finite wall width cuts the series at $n\sim\ell/\Delta$. The correction per wall is
\begin{equation}
-\ell K_0\sum_{n\,\mathrm{odd}}\frac{8}{n^2\pi^2}\,\frac{n\pi t}{2\ell}=-2s\sum_{n\,\mathrm{odd}}\frac1n\approx-s\ln\frac\ell\Delta+\text{const},
\end{equation}
using $s=2K_0t/\pi$ and the fact that the odd terms up to $N$ sum to $\frac12\ln N$ plus a constant. This gain grows without bound, so in an infinite film very wide stripes beat the uniform state at any $D$. The threshold $D_c$ is sharp in the local model only; with the stripe term, the energy density for $\ell\gg\Delta$ is $[\sigma-s\ln(\ell/\Delta)+c]/\ell$, where $\sigma$ is the energy of one wall and $c$ the constant above. Setting its derivative to zero gives $s\ln(\ell/\Delta)=\sigma+c+s$, so $\ell\propto\Delta\,e^{\sigma/s}$. For $s\ll\sigma_0$ the stripes are exponentially wide until $\sigma\approx\sigma_0-\pi|D|$ falls to order $s$, that is, until $|D|$ is close to $D_c$.

\subsection*{Numbers}

Choose $A=15$ pJ/m, $M_s=1$ MA/m, $K_u=1.2$ MJ/m$^3$, $t=0.6$ nm as illustrative inputs. Then $K_0=\frac12(1.2566\times10^{-6})(10^6)^2=0.6283$ MJ/m$^3$.

A bulk crystal with these constants has $\Delta=\sqrt{15\times10^{-12}/1.2\times10^6}=3.536$ nm, a Bloch energy $4\sqrt{15\times10^{-12}\times1.2\times10^6}=16.97$ mJ/m$^2$, and a N\'eel energy of $20.95$ mJ/m$^2$ with $K_u$ replaced by $1.2+0.6283$ MJ/m$^3$.

In the film $K=1.2-0.6283=0.5717$ MJ/m$^3$, $\Delta=\sqrt{15\times10^{-12}/0.5717\times10^6}=5.122$ nm, $\pi\Delta=16.09$ nm and $t/\Delta=0.117$. Then $\sqrt{AK}=2.928$ mJ/m$^2$, $\sigma_0=4\times2.928=11.71$ mJ/m$^2$ and $D_c=11.713/\pi=3.728$ mJ/m$^2$.

For $D=1.5$ mJ/m$^2$, $D/D_c=0.402$ and $\pi D=4.712$ mJ/m$^2$. The favoured wall costs $11.713-4.712=7.001$ mJ/m$^2$ and the opposite one $11.713+4.712=16.43$ mJ/m$^2$. The trial value is $\pi D/(4\Delta)=4.712/(4\times5.122)=0.2300$ MJ/m$^3$. The lowest eigenvalues, computed on a grid, of $-A\,d^2/dx^2+K\cos2\psi-D\psi'$ are $0.2257$ and $-0.2332$ MJ/m$^3$, each below its trial value $\pm0.2300$, as a variational estimate requires.

For $D=4.5$ mJ/m$^2$, $D/D_c=1.207$ and a single wall has $11.713-14.137=-2.424$ mJ/m$^2$. The modulus is $k=0.93377$, since $\mathsf E/k=1.127/0.93377=1.207$. With $\mathsf K=2.4623$, $\ell=2\times0.93377\times2.4623\times5.1223=23.55$ nm, the period is $47.11$ nm, and the mean energy density is $-0.57168\,(1/0.93377^2-1)=-0.0840$ MJ/m$^3$.

The dipolar scale is $s=1.2566\times10^{-6}\times10^{12}\times0.6\times10^{-9}/\pi=0.240$ mJ/m$^2$, so $s/\sigma_0=0.020$. The N\'eel cost is $\sigma_d=0.240\ln2=0.166$ mJ/m$^2$, and the wall is fully N\'eel above $2\times0.166/\pi=0.106$ mJ/m$^2$, far below $D_c$. The stripe term is less harmless than $s/\sigma_0$ suggests: it is $-1.252$ mJ/m$^2$ per wall at a spacing of 1 $\mu$m and $-1.804$ mJ/m$^2$ at 10 $\mu$m, which differ by $s\ln10=0.553$ mJ/m$^2$. At micrometre spacing it removes about a tenth of $\sigma_0$.

\subsection*{What the numerical check tests}

The program below verifies the angular forms of $w$, both Euler--Lagrange equations, the profile and the stability identities by symbolic differentiation, evaluating each difference at random values. It then minimizes a lattice version of (\ref{eq:energy}) over all three components of $\mathbf m$, starting from a linear ramp in a tilted plane. The bulk wall relaxes to Bloch form with $16.967$ mJ/m$^2$ and $\Delta=3.5333$ nm, and the film wall at $D=1.5$ mJ/m$^2$ to N\'eel form with $7.0008$ mJ/m$^2$ and $5.1216$ nm. The relaxed wall energy crosses zero at $3.7289$ mJ/m$^2$. Minimizing over texture and length at $D=4.5$ mJ/m$^2$ gives a planar cycloid with $\ell=23.555$ nm and $-0.083956$ MJ/m$^3$, against $23.554$ nm and $-0.083977$ MJ/m$^3$. Each difference, relative to the closed-form value, is smaller than $(h/\Delta)^2$, where $h$ is the lattice spacing ($0.25$ nm for the walls, $\ell/200$ for the cycloid); the program does not test convergence in $h$. The tilt operator is diagonalized on a grid, $f(q)$ and $\sigma_d$ are recomputed in real space from the logarithmic potential of line charges (giving $0.16636$ mJ/m$^2$ both ways), and the stripe term comes from a Fourier transform of an array of $\tanh$ walls with the full $f(q)$.

\section*{Numerical output}
The program is published apart. Its output:
\begin{verbatim}
mu_0 = 1.2566 1e-6 N/A^2
input A = 15 pJ/m
input M_s = 1 MA/m
input K_u = 1.2 MJ/m^3
input t = 0.6 nm
input D low = 1.5 mJ/m^2
input D high = 4.5 mJ/m^2
mu0 Ms^2/2 = 0.62832 MJ/m^3
bulk Delta = 3.5355 nm
bulk Delta, lattice = 3.5333 nm
bulk Bloch sigma = 16.971 mJ/m^2
bulk Bloch sigma, lattice = 16.967 mJ/m^2
bulk Neel sigma = 20.947 mJ/m^2
film K = 0.57168 MJ/m^3
film Delta = 5.1223 nm
film Delta, lattice = 5.1216 nm
film pi*Delta = 16.092 nm
t/Delta = 0.11713 
sqrt(AK) = 2.9283 mJ/m^2
sigma0 = 11.713 mJ/m^2
D_c = 3.7285 mJ/m^2
D_c, lattice root = 3.7289 mJ/m^2
D low/D_c = 0.40231 
pi*D low = 4.7124 mJ/m^2
favoured Neel sigma, D low = 7.001 mJ/m^2
same, lattice = 7.0008 mJ/m^2
opposite Neel sigma, D low = 16.426 mJ/m^2
trial pi D/(4 Delta), D low = 0.22999 MJ/m^3
tilt eigenvalue, favoured = 0.22571 MJ/m^3
tilt eigenvalue, opposite = -0.23324 MJ/m^3
D high/D_c = 1.2069 
pi*D high = 14.137 mJ/m^2
single wall sigma, D high = -2.4238 mJ/m^2
modulus k = 0.93377 
elliptic K(k) = 2.4623 
elliptic E(k) = 1.127 
half period = 23.554 nm
half period, lattice = 23.555 nm
full period = 47.109 nm
cycloid energy density = -0.083977 MJ/m^3
same, lattice = -0.083956 MJ/m^3
s = mu0 Ms^2 t/pi = 0.24 mJ/m^2
s/sigma0 = 0.020489 
sigma_d = s ln2 = 0.16636 mJ/m^2
sigma_d, real space = 0.16636 mJ/m^2
full Neel above 2 sigma_d/pi = 0.10591 mJ/m^2
stripe term per wall, 1 um = -1.2516 mJ/m^2
stripe term per wall, 10 um = -1.8042 mJ/m^2
s ln10 = 0.55262 mJ/m^2
ALL CHECKS PASSED
\end{verbatim}
